**Student:** Near an edge, a tip-launched wave gives fringes of period $\lambda_p/2$ and an edge-launched one gives $\lambda_p$. What is there to doubt?

**Lecturer:** Let $x$ be the distance from the edge, $q$ real and $\lambda_p=2\pi/q$. The tip-launched wave travels out and back, so its phase factor is $e^{2iqx}$, with period $\pi/q$. The edge-launched wave travels once. Under illumination of uniform phase along $x$ its factor is $e^{iqx}$, with period $2\pi/q$. An envelope such as $1/\sqrt{x}$ leaves these phase periods unchanged. The assumption I doubt sits in $q$.

**Student:** You mean the sheet formula, $q=2i\varepsilon_0\varepsilon_{\rm avg}\omega/\sigma$?

**Lecturer:** Yes, with time factor $e^{-i\omega t}$ and $\varepsilon_{\rm avg}=(\varepsilon_1+\varepsilon_2)/2$ for the media above and below. Take a lossless slab, $0<z<d$, with relative permittivity $-p$ in the plane ($p>0$) and $\varepsilon_z>0$ across it. Neglect retardation, so the potential is $\phi(z)e^{iqx}$ and decays outside as $e^{-q|z|}$ from each face. Integrating $\nabla\cdot\mathbf D=0$ across the slab gives

$$\varepsilon_1\phi(d)+\varepsilon_2\phi(0)=p\,q\int_0^d\phi\,dz .$$

Now assume that $\phi$ is uniform across the slab:

$$q_0=\frac{\varepsilon_1+\varepsilon_2}{p\,d}.$$

This is the sheet formula with $\sigma=i\omega\varepsilon_0 p\,d$.

**Student:** Then a thinner slab makes the assumption safer.

**Lecturer:** Let's drop it and see. Inside, $\phi''=-\kappa^2q^2\phi$ with $\kappa=\sqrt{p/\varepsilon_z}$, so $\phi=\cos(\kappa qz-\theta)$. Continuity of $\phi$ and $D_z$ at the two faces gives

$$\tan\theta=\frac{\varepsilon_2}{g},\qquad \tan(\kappa qd-\theta)=\frac{\varepsilon_1}{g},\qquad g=\sqrt{p\,\varepsilon_z}.$$

For the lowest mode,

$$qd=\frac1\kappa\left[\arctan\frac{\varepsilon_1}{g}+\arctan\frac{\varepsilon_2}{g}\right].$$

The right side contains no $d$. At fixed permittivities, thinning the slab raises $q$ as $1/d$, and the relative error stays put.

**Student:** So what does make $\phi$ uniform?

**Lecturer:** Large $\varepsilon_z$ at fixed $p$, since then $\kappa\to0$ while $qd$ stays finite. Expand with $\arctan u\approx u-u^3/3$ and use $\kappa g=p$:

$$q\approx q_0(1-\delta),\qquad \delta=\frac{\varepsilon_1^2-\varepsilon_1\varepsilon_2+\varepsilon_2^2}{3p\,\varepsilon_z}.$$

To the same order, both fringe periods grow by the factor $1+\delta$.

**Student:** Fine, but is it visible for a 50 nm hBN slab at 1500 cm$^{-1}$?

**Lecturer:** Use a model slab with assumed values $p=$ 4.5 and $\varepsilon_z=$ 3 at that frequency, vacuum above ($\varepsilon_1=1$) and an assumed substrate permittivity $\varepsilon_2=$ 2. Then $\delta$ is 7.4 percent.

| Model result | Tip-launched period (nm) | Edge-launched period (nm) |
|---|---|---|
| Uniform potential | 236 | 471 |
| With first correction | 253 | 506 |
| Full arctangent relation | 252 | 503 |

**Student:** So the first correction overshoots?

**Lecturer:** Slightly. It adds 17.5 nm to the tip-launched period, whereas the full relation adds 16.1 nm. If you read $p$ from the fringes through the sheet formula, $p=(\varepsilon_1+\varepsilon_2)/(q\,d)$, the longer period makes your $p$ too large.